# Exact triples and quadruples in CCSD, and the tailored alternative: a program that tests the result

```python
"""Cluster analysis, externally corrected CCSD and tailored CCSD.

Result under test: if T3 and T4 are taken from the full-CI state, the singles
and doubles coupled-cluster equations have the full-CI T1, T2 and energy as a
root. CASCI T3, T4 give an approximation. Tailored CCSD instead freezes the
active T1, T2 of CASCI and omits explicit T3, T4.

Symbols: C = CI excitation operator in intermediate normalization,
T = ln(1 + C), rank = number of excited electrons, SD = singles and doubles.
A vector entry is the coefficient of an ordered product of a_p^dagger a_h
acting on the closed-shell reference. Energies are in hartree (Eh).
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, N_A
from pyscf import gto, scf, ao2mo, fci, cc, mcscf


class DeterminantModel:
    """Full determinant space of hydrogen atoms on a line, RHF orbitals."""

    def __init__(self, positions, basis):
        self.mol = gto.M(atom=[("H", (0.0, 0.0, z)) for z in positions],
                         basis=basis, unit="Angstrom", verbose=0)
        self.mf = scf.RHF(self.mol)
        self.mf.conv_tol = 1e-12
        self.mf.kernel()
        assert self.mf.converged
        orbitals = self.mf.mo_coeff
        self.norb = orbitals.shape[1]
        self.nocc = self.mol.nelectron // 2
        self.build_strings()
        self.build_hamiltonian(orbitals)

    def moves(self, string):
        holes = [o for o in range(self.nocc) if not string >> o & 1]
        particles = [o for o in range(self.nocc, self.norb)
                     if string >> o & 1]
        return list(zip(holes, particles))

    @staticmethod
    def excite(moves, string):
        """Apply the product of a_p^dagger a_h, rightmost factor first."""
        sign = 1
        for h, p in reversed(moves):
            if not string >> h & 1 or string >> p & 1:
                return 0, 0
            between = (string >> (h + 1)) & ((1 << (p - h - 1)) - 1)
            sign *= (-1) ** bin(between).count("1")
            string = (string ^ (1 << h)) | (1 << p)
        return sign, string

    def build_strings(self):
        self.strings = [int(s) for s in fci.cistring.make_strings(
            range(self.norb), self.nocc)]
        self.index = {s: k for k, s in enumerate(self.strings)}
        n = len(self.strings)
        moves = [self.moves(s) for s in self.strings]
        phase = np.array([self.excite(m, self.strings[0])[0] for m in moves])
        self.table = np.zeros((n, n, n))
        for i in range(n):
            for j in range(n):
                sign, string = self.excite(moves[i], self.strings[j])
                if sign:
                    k = self.index[string]
                    self.table[k, i, j] = sign * phase[j] * phase[k]
        ranks = np.array([len(m) for m in moves])
        self.rank = (ranks[:, None] + ranks[None, :]).ravel()
        self.phase = np.outer(phase, phase).ravel()
        self.n = n
        self.size = n * n
        self.reference = np.zeros(self.size)
        self.reference[0] = 1.0
        self.sd = (self.rank == 1) | (self.rank == 2)

    def build_hamiltonian(self, orbitals):
        nelec = (self.nocc, self.nocc)
        h1 = orbitals.T @ self.mf.get_hcore() @ orbitals
        eri = ao2mo.kernel(self.mol, orbitals)
        h2 = fci.direct_spin1.absorb_h1e(h1, eri, self.norb, nelec, 0.5)
        link = fci.cistring.gen_linkstr_index_trilidx(
            range(self.norb), self.nocc)
        ham = np.empty((self.size, self.size))
        for k in range(self.size):
            unit = np.zeros((self.n, self.n))
            unit.flat[k] = 1.0
            ham[:, k] = fci.direct_spin1.contract_2e(
                h2, unit, self.norb, nelec, (link, link)).ravel()
        ham = ham * self.phase[:, None] * self.phase[None, :]
        self.ham = ham + self.mol.energy_nuc() * np.eye(self.size)

    def product_matrix(self, a):
        """Matrix that multiplies any excitation operator by operator a."""
        half = np.tensordot(self.table, a.reshape(self.n, self.n), (1, 0))
        full = np.tensordot(half, self.table, (2, 1))
        return full.transpose(0, 2, 1, 3).reshape(self.size, self.size)

    def product(self, a, b):
        return self.product_matrix(a) @ b

    def exponential(self, t, matrix=None, sign=1):
        matrix = self.product_matrix(t) if matrix is None else matrix
        term = self.reference.copy()
        total = term.copy()
        for k in range(1, self.rank.max() + 1):
            term = sign * (matrix @ term) / k
            total += term
        return total

    def lowest_state(self, allowed):
        """Lowest CI state in the allowed determinants, with c0 = 1."""
        where = np.flatnonzero(allowed)
        energy, vector = eigh(self.ham[np.ix_(where, where)],
                              subset_by_index=[0, 0])
        full = np.zeros(self.size)
        full[where] = vector[:, 0]
        assert abs(full[0]) > 0.1
        return energy[0], full / full[0], abs(full[0])

    def cluster_analysis(self, ci):
        """T = ln(1 + C), a finite series because C is nilpotent."""
        excited = ci - self.reference
        matrix = self.product_matrix(excited)
        power = excited.copy()
        t = power.copy()
        for k in range(2, self.rank.max() + 1):
            power = matrix @ power
            t += (-1) ** (k + 1) * power / k
        return t

    def transformed(self, t):
        """exp(-T) H exp(T) on the reference, and both exponentials."""
        matrix = self.product_matrix(t)
        plus = self.exponential(t, matrix)
        minus = self.product_matrix(self.exponential(t, matrix, -1))
        return minus @ (self.ham @ plus), plus, minus

    def jacobian(self, t, unknown):
        vector, plus, minus = self.transformed(t)
        right = self.ham @ self.product_matrix(plus)[:, unknown]
        jac = minus[unknown] @ right
        jac -= self.product_matrix(vector)[np.ix_(unknown, unknown)]
        return vector, jac

    def solve(self, start, target, unknown):
        """Move frozen amplitudes to target; solve for unknown amplitudes."""
        t = start.copy()
        frozen = ~unknown
        for fraction, cycles in ((0.5, 3), (1.0, 25)):
            t[frozen] = ((1 - fraction) * start + fraction * target)[frozen]
            for _ in range(cycles):
                vector, jac = self.jacobian(t, unknown)
                if np.abs(vector[unknown]).max() < 1e-10:
                    break
                t[unknown] -= np.linalg.solve(jac, vector[unknown])
        vector = self.transformed(t)[0]
        assert np.abs(vector[unknown]).max() < 1e-9, "Newton not converged"
        return t, vector[0]


def biggest(x):
    return np.abs(x).max()


# Connectedness: two distant H2 molecules have C4 but no T3 or T4.
pair = DeterminantModel([0.0, 1.5, 100.0, 101.5], "6-31g")
_, ci_pair, _ = pair.lowest_state(np.ones(pair.size, bool))
t_pair = pair.cluster_analysis(ci_pair)
c4_pair = biggest(ci_pair[pair.rank == 4])
high_pair = biggest(t_pair[pair.rank >= 3])
assert c4_pair > 1e-3 and high_pair < 1e-5
print(f"Distant H2 pair: largest |C4| = {c4_pair:.6f}")
print(f"Distant H2 pair: largest |T3|,|T4| = {high_pair:.1e}")
del pair

# Six electrons: T5 and T6 exist but must not enter the SD equations.
six = DeterminantModel([1.3 * k for k in range(6)], "sto-3g")
e_six, ci_six, _ = six.lowest_state(np.ones(six.size, bool))
t_six = six.cluster_analysis(ci_six)
t_cut = np.where(six.rank <= 4, t_six, 0.0)
h_cut = six.transformed(t_cut)[0]
assert biggest(h_cut[six.sd]) < 1e-9 and abs(h_cut[0] - e_six) < 1e-9
triples_cut = biggest(h_cut[six.rank == 3])
assert triples_cut > 1e-6
rng = np.random.default_rng(3)
t_random = t_cut + np.where(six.rank > 4, 0.1 * rng.normal(size=six.size), 0)
h_random = six.transformed(t_random)[0]
assert biggest(h_random[six.sd]) < 1e-9 and abs(h_random[0] - e_six) < 1e-9
t_no4 = np.where(six.rank <= 3, t_six, 0.0)
doubles_no4 = biggest(six.transformed(t_no4)[0][six.rank == 2])
assert doubles_no4 > 1e-6
t_ccsd6, e_ccsd6 = six.solve(t_six, np.zeros(six.size), six.sd)
t_back6, e_back6 = six.solve(t_ccsd6, t_cut, six.sd)
assert abs(e_back6 - e_six) < 1e-8
assert biggest((t_back6 - t_six)[six.sd]) < 1e-7
print("H6 chain, STO-3G, spacing 1.3 angstrom:")
print(f"  full CI energy = {e_six:.8f} Eh")
print(f"  CCSD error = {1e3 * (e_ccsd6 - e_six):.4f} mEh")
print(f"  error with exact T3,T4 = {1e3 * (e_back6 - e_six):.1e} mEh")
print(f"  norm of T5 = {np.linalg.norm(t_six[six.rank == 5]):.2e},"
      f" norm of T6 = {np.linalg.norm(t_six[six.rank == 6]):.2e}")
print(f"  largest triples residual without T5,T6 = {triples_cut:.2e} Eh")
print(f"  largest doubles residual without T4 = {doubles_no4:.2e} Eh")
del six

kj_per_hartree = physical_constants["Hartree energy"][0] * N_A / 1000
for spacing in (1.5, 1.8):
    m = DeterminantModel([spacing * k for k in range(4)], "6-31g")
    zero = np.zeros(m.size)
    active_string = np.array([s < 1 << 4 for s in m.strings])
    active = np.outer(active_string, active_string).ravel()
    act_sd, ext_sd = m.sd & active, m.sd & ~active
    high = m.rank >= 3
    e_fci, ci_fci, c0_fci = m.lowest_state(np.ones(m.size, bool))
    e_cas, ci_cas, c0_cas = m.lowest_state(active)
    assert abs(mcscf.CASCI(m.mf, 4, 4).kernel()[0] - e_cas) < 1e-7
    t_fci, t_cas = m.cluster_analysis(ci_fci), m.cluster_analysis(ci_cas)
    assert biggest(m.exponential(t_fci) - ci_fci) < 1e-10
    assert biggest(m.exponential(t_cas) - ci_cas) < 1e-10
    assert biggest(t_cas[~active]) < 1e-12

    # Ordinary CCSD, checked against an independent implementation.
    t_ccsd, e_ccsd = m.solve(t_fci, zero, m.sd)
    check = cc.CCSD(m.mf)
    check.conv_tol, check.conv_tol_normt, check.max_cycle = 1e-10, 1e-8, 300
    check.kernel()
    assert check.converged and abs(check.e_tot - e_ccsd) < 1e-7

    # Exact and CASCI-based T3, T4, and tailored CCSD.
    t_exact, e_exact = m.solve(t_ccsd, np.where(high, t_fci, 0), m.sd)
    assert abs(e_exact - e_fci) < 1e-8
    assert biggest((t_exact - t_fci)[m.sd]) < 1e-7
    t_ec, e_ec = m.solve(t_ccsd, np.where(high, t_cas, 0), m.sd)
    t_tcc, e_tcc = m.solve(t_ccsd, np.where(act_sd, t_cas, 0), ext_sd)

    print(f"H4 chain, 6-31G, CAS(4,4), spacing {spacing:.1f} angstrom:")
    print(f"  |c0|: full CI {c0_fci:.5f}, CASCI {c0_cas:.5f}")
    print(f"  RHF energy = {m.mf.e_tot:.8f} Eh")
    print(f"  full CI energy = {e_fci:.8f} Eh")
    print(f"  CASCI energy = {e_cas:.8f} Eh")
    for name, e in (("CCSD", e_ccsd), ("ec-CCSD, CASCI T3,T4", e_ec),
                    ("tailored CCSD", e_tcc)):
        print(f"  {name}: E = {e:.8f} Eh, error = {1e3 * (e - e_fci):.4f} mEh"
              f" = {kj_per_hartree * (e - e_fci):.3f} kJ/mol")
    print(f"  ec-CCSD, exact T3,T4: error = {1e3 * (e_exact - e_fci):.1e} mEh")
    if spacing != 1.5:
        continue

    # Rank-by-rank analysis against the logarithm.
    c = [np.where(m.rank == k, ci_cas, 0.0) for k in range(5)]
    t1 = c[1]
    t11 = m.product(t1, t1)
    t2 = c[2] - t11 / 2
    t3 = c[3] - m.product(t1, t2) - m.product(t1, t11) / 6
    parts = [m.product(t1, t3), m.product(t2, t2) / 2,
             m.product(t11, t2) / 2, m.product(t11, t11) / 24]
    t4 = c[4] - sum(parts)
    assert biggest(t1 + t2 + t3 + t4 - t_cas) < 1e-10

    # Hand formula for the single active quadruple.
    # A: 1->3, B: 2->4, C: 1->4, D: 2->3 (orbitals counted from one).
    ref = m.strings[0]
    single = {name: m.index[(ref ^ (1 << h)) | (1 << p)] for name, h, p in
              (("A", 0, 2), ("B", 1, 3), ("C", 0, 3), ("D", 1, 2))}
    double = m.index[0b1100]
    t_grid = t_cas.reshape(m.n, m.n)
    u = {x + y: t_grid[single[x], single[y]] for x in "ABCD" for y in "ABCD"}
    same_spin = t_grid[double, 0]
    assert abs(same_spin - (u["AB"] - u["CD"])) < 1e-8
    by_hand = (same_spin * t_grid[0, double]
               + u["AA"] * u["BB"] + u["AB"] * u["BA"]
               + u["CC"] * u["DD"] + u["CD"] * u["DC"]
               - u["AC"] * u["BD"] - u["AD"] * u["BC"]
               - u["CA"] * u["DB"] - u["CB"] * u["DA"])
    quad = double * m.n + double
    assert abs(by_hand - parts[1][quad]) < 1e-10
    print("  CASCI amplitudes, A:1->3 B:2->4 C:1->4 D:2->3 (alpha,beta):")
    print(f"    t1: A {t_grid[single['A'], 0]:.6f},"
          f" B {t_grid[single['B'], 0]:.6f}")
    print("    t2: " + ", ".join(f"{k} {u[k]:.6f}" for k in
                                 ("AA", "BB", "AB", "CC", "DD", "CD")))
    print(f"    same-spin t2 = {same_spin:.6f}; largest mixed AC,AD,BC,BD"
          f" = {max(abs(u[k]) for k in ('AC', 'AD', 'BC', 'BD')):.1e}")
    print(f"    quadruple: C4 = {c[4][quad]:.7f}")
    for name, part in zip(("T1T3", "T2^2/2", "T1^2T2/2", "T1^4/24"), parts):
        print(f"      {name} = {part[quad]:.3e}" if name != "T2^2/2"
              else f"      {name} = {part[quad]:.7f}")
    print(f"      T4 = {t4[quad]:.7f}; full CI value = {t_fci[quad]:.7f}")
    print(f"    norm of T3: CASCI {np.linalg.norm(t3):.6f}, full CI"
          f" {np.linalg.norm(t_fci[m.rank == 3]):.6f}")

    # Local uniqueness of the exact root.
    jac = m.jacobian(t_exact, m.sd)[1]
    smallest = np.linalg.svd(jac, compute_uv=False)[-1]
    assert smallest > 1e-3
    print(f"  smallest Jacobian singular value = {smallest:.4f} Eh")

    # With all external amplitudes absent, CASCI is recovered.
    _, e_inside = m.solve(t_ccsd, np.where(high, t_cas, 0), act_sd)
    assert abs(e_inside - e_cas) < 1e-8
    assert biggest(m.transformed(t_cas)[0][act_sd]) < 1e-9
    coupled = t_tcc + np.where(high, t_cas, 0)
    feedback = biggest(m.transformed(coupled)[0][act_sd])
    assert feedback > 1e-6
    print(f"  ec-CCSD without external T: E = {e_inside:.8f} Eh")
    print(f"  active residual, tailored T1,T2 + CASCI T3,T4 ="
          f" {feedback:.2e} Eh")

    # Controls isolate frozen amplitudes and omitted higher clusters.
    _, e_act34 = m.solve(t_ccsd, np.where(high & active, t_fci, 0), m.sd)
    _, e_act12 = m.solve(t_ccsd, np.where(act_sd, t_fci, 0), ext_sd)
    target = np.where(act_sd, t_cas, np.where(high, t_fci, 0))
    _, e_frozen = m.solve(t_ccsd, target, ext_sd)
    controls = (("full-CI active T3,T4 only, all T1,T2 solved", e_act34),
                ("tailored with full-CI active T1,T2", e_act12),
                ("CASCI active T1,T2 frozen, exact T3,T4", e_frozen))
    for name, e in controls:
        assert abs(e - e_fci) > 1e-6
        print(f"  {name}: error = {1e3 * (e - e_fci):.4f} mEh")
    for name, t in (("ec-CCSD", t_ec), ("tailored", t_tcc)):
        delta = t - t_fci
        print(f"  {name} T1,T2 distance from full CI: active"
              f" {np.linalg.norm(delta[act_sd]):.6f}, external"
              f" {np.linalg.norm(delta[ext_sd]):.6f}")

print("ALL CHECKS PASSED")
```

Output:

```
Distant H2 pair: largest |C4| = 0.095988
Distant H2 pair: largest |T3|,|T4| = 2.0e-08
H6 chain, STO-3G, spacing 1.3 angstrom:
  full CI energy = -3.09782565 Eh
  CCSD error = -0.1020 mEh
  error with exact T3,T4 = -2.5e-09 mEh
  norm of T5 = 3.99e-04, norm of T6 = 5.66e-04
  largest triples residual without T5,T6 = 1.62e-05 Eh
  largest doubles residual without T4 = 2.05e-03 Eh
H4 chain, 6-31G, CAS(4,4), spacing 1.5 angstrom:
  |c0|: full CI 0.89659, CASCI 0.91053
  RHF energy = -1.99756550 Eh
  full CI energy = -2.10828043 Eh
  CASCI energy = -2.08194588 Eh
  CCSD: E = -2.10822427 Eh, error = 0.0562 mEh = 0.147 kJ/mol
  ec-CCSD, CASCI T3,T4: E = -2.10799528 Eh, error = 0.2851 mEh = 0.749 kJ/mol
  tailored CCSD: E = -2.10536216 Eh, error = 2.9183 mEh = 7.662 kJ/mol
  ec-CCSD, exact T3,T4: error = -7.9e-11 mEh
  CASCI amplitudes, A:1->3 B:2->4 C:1->4 D:2->3 (alpha,beta):
    t1: A -0.003582, B -0.016089
    t2: AA -0.099267, BB -0.074886, AB 0.155171, CC -0.114838, DD -0.310219, CD 0.102498
    same-spin t2 = 0.052673; largest mixed AC,AD,BC,BD = 1.2e-15
    quadruple: C4 = 0.0742020
      T1T3 = 4.051e-04
      T2^2/2 = 0.0804169
      T1^2T2/2 = -2.699e-06
      T1^4/24 = 3.321e-09
      T4 = -0.0066172; full CI value = -0.0081784
    norm of T3: CASCI 0.020474, full CI 0.028808
  smallest Jacobian singular value = 0.0541 Eh
  ec-CCSD without external T: E = -2.08194588 Eh
  active residual, tailored T1,T2 + CASCI T3,T4 = 3.91e-03 Eh
  full-CI active T3,T4 only, all T1,T2 solved: error = 0.3640 mEh
  tailored with full-CI active T1,T2: error = 0.0819 mEh
  CASCI active T1,T2 frozen, exact T3,T4: error = 2.8357 mEh
  ec-CCSD T1,T2 distance from full CI: active 0.003488, external 0.002217
  tailored T1,T2 distance from full CI: active 0.015616, external 0.003092
H4 chain, 6-31G, CAS(4,4), spacing 1.8 angstrom:
  |c0|: full CI 0.81644, CASCI 0.83337
  RHF energy = -1.89753427 Eh
  full CI energy = -2.05325104 Eh
  CASCI energy = -2.02847372 Eh
  CCSD: E = -2.05510352 Eh, error = -1.8525 mEh = -4.864 kJ/mol
  ec-CCSD, CASCI T3,T4: E = -2.05314326 Eh, error = 0.1078 mEh = 0.283 kJ/mol
  tailored CCSD: E = -2.04918973 Eh, error = 4.0613 mEh = 10.663 kJ/mol
  ec-CCSD, exact T3,T4: error = 8.9e-13 mEh
ALL CHECKS PASSED
```
